# Averaging a Lattice Ripple with a Slightly Wrong Window: a program that tests the result

```python
# Result under test: a lattice ripple r(z) of period a and zero mean, averaged
# over a centred window L = a(1+delta), keeps relative amplitude |delta| after
# one pass and delta^2 after two passes with the same window (small delta).
# Finite-delta factor for harmonic n: (-1)^n sin(pi n delta)/(pi n (1+delta)).
# Lengths in nm, energies in eV. Amplitude = half the peak-to-peak value.
import numpy as np
from scipy import constants

nodes, weights = np.polynomial.legendre.leggauss(40)
nodes_fine, weights_fine = np.polynomial.legendre.leggauss(160)


def window_average(func, length, x=nodes, w=weights):
    """Return the function obtained by one averaging pass (quadrature)."""
    def averaged(z):
        z = np.asarray(z, dtype=float)
        return func(z[..., None] + 0.5 * length * x) @ w / 2
    return averaged


def amplitude(values):
    return 0.5 * (np.max(values) - np.min(values))


def harmonic_factor(n, delta):
    return (-1)**n * np.sin(np.pi*n*delta) / (np.pi*n*(1 + delta))


# Rough plane spacing of TiN along [001]; the ripple harmonics are illustrative
a = 0.21
V1, V2 = 10.0, 2.0
points_per_period = 50
window_points = points_per_period + 1
delta = window_points / points_per_period - 1
L = a * (1 + delta)
G = 2 * np.pi / a
z = a * np.arange(200) / 200


def ripple(s):
    return -V1*np.cos(G*s) - V2*np.cos(2*G*s)


r0 = amplitude(ripple(z))

# Constant and slope survive a pass
def line(s):
    return 3.0 + 0.1*s


assert np.allclose(window_average(line, L)(z), line(z), atol=1e-12)

# Remnant identity, harmonic factors, and amplitudes for several delta
table = []
for d in (-0.02, 0.01, 0.02, 0.05, 0.10):
    once = window_average(ripple, a*(1 + d))
    twice = window_average(once, a*(1 + d))
    y1, y2 = once(z), twice(z)
    remnant = d/(1 + d) * window_average(ripple, abs(d)*a)(z + a/2)
    assert np.allclose(y1, remnant, atol=1e-11)
    f1, f2 = harmonic_factor(1, d), harmonic_factor(2, d)
    for power, y in ((1, y1), (2, y2)):
        formula = -V1*f1**power*np.cos(G*z) - V2*f2**power*np.cos(2*G*z)
        assert np.allclose(y, formula, atol=1e-11)
    table.append((d, amplitude(y1)/r0, amplitude(y2)/r0))

# Powers of delta from the averaged data at small delta
small = []
for d in (0.001, 0.002):
    once = window_average(ripple, a*(1 + d))
    twice = window_average(once, a*(1 + d))
    small.append((amplitude(once(z)), amplitude(twice(z))))
power1 = np.log2(small[1][0] / small[0][0])
power2 = np.log2(small[1][1] / small[0][1])
# next-order term in delta shifts these by about 0.0014 per pass
assert abs(power1 - 1) < 0.003 and abs(power2 - 2) < 0.006

# Shape: shifted copy after one pass, unshifted copy after two
once = window_average(ripple, L)
twice = window_average(once, L)
shape1 = np.max(abs(once(z) - delta/(1+delta)*ripple(z + a/2)))
shape2 = np.max(abs(twice(z) - (delta/(1+delta))**2*ripple(z)))
assert shape1 < 0.01*amplitude(once(z))
assert shape2 < 0.01*amplitude(twice(z))

# High harmonic, where n*delta is no longer small
n_high = 25
high = window_average(lambda s: np.cos(n_high*G*s), L,
                      nodes_fine, weights_fine)(0.0)
assert abs(high - harmonic_factor(n_high, delta)) < 1e-10
assert abs(high) < 0.7*delta

# Discrete running mean with one grid point too many
samples = ripple(a*np.arange(points_per_period)/points_per_period)
half = window_points // 2


def running_mean(v):
    return np.mean([np.roll(v, k) for k in range(-half, half + 1)], axis=0)


grid1 = running_mean(samples)
grid2 = running_mean(grid1)
assert abs(amplitude(grid1)/r0 - delta/(1+delta)) < 1e-12
assert abs(amplitude(grid2)/r0 - (delta/(1+delta))**2) < 1e-12

# Reach of one and two passes: unit step, window of 401 samples
M = 401
step = np.where(np.arange(4001) < 2000, 1.0, 0.0)
box = np.ones(M)/M
step1 = np.convolve(step, box, mode="same")
step2 = np.convolve(step1, box, mode="same")
leak1, leak2 = step1[2300], step2[2300]
assert leak1 < 1e-12 and step2[2405] < 1e-12
assert abs(leak2 - 0.25**2/2) < 1e-3  # grid error of order 1/M

# Size of the error against thermal energy
T = 300.0
kT = constants.k*T/constants.e
amp1, amp2 = amplitude(once(z)), amplitude(twice(z))
worst1, worst2 = np.max(abs(once(z))), np.max(abs(twice(z)))

# Neglected effect: thermal expansion (rough coefficient)
alpha = 1e-5
delta_T = alpha*T
warm1 = window_average(ripple, a*(1 + delta_T))
warm2 = window_average(warm1, a*(1 + delta_T))

# Neglected effect: alternating plane displacement, modelled by smoothly warping
# the whole profile (+u and -u at successive planes). Potential wells that move
# rigidly with their planes can leave more: an order of magnitude only.
u = 0.001*a
z2 = 2*a*np.arange(400)/400


def paired(s):
    return ripple(s - u*np.cos(np.pi*s/a))


pair2 = window_average(window_average(paired, L), L)(z2)
double_period = abs(2*np.mean(pair2*np.exp(-1j*np.pi*z2/a)))
half_factor = np.sin(np.pi*L/(2*a))/(np.pi*L/(2*a))
assert abs(double_period/(half_factor**2*V1*G*u/2) - 1) < 0.01

# Neglected effect: screened interface potential, 1 eV at the interface
screening, depth = 0.05, 0.5


def tail(s):
    return np.exp(-s/screening)


tail2 = float(window_average(window_average(tail, L), L)(depth))
q = L/(2*screening)
assert abs(tail2/(tail(depth)*(np.sinh(q)/q)**2) - 1) < 1e-10

# Neglected effect: the metal window used on an oxide of another spacing
b = 0.25
zb = b*np.arange(200)/200


def oxide(s):
    return -V1*np.cos(2*np.pi*s/b)


oxide1 = window_average(oxide, L)
oxide_same = amplitude(window_average(oxide1, L)(zb))
oxide_own = amplitude(window_average(oxide1, b)(zb))
assert oxide_own < 1e-10 < oxide_same

print(f"Plane spacing a (rough, TiN [001]): {a:.2f} nm")
print(f"Ripple harmonics (illustrative): {V1:.0f} eV and {V2:.0f} eV")
print(f"Grid points per spacing / in window: {points_per_period} / {window_points}")
print(f"Grid step: {a/points_per_period:.4f} nm")
print(f"Window error delta: {delta:.4f}")
print(f"Window length L: {L:.4f} nm")
print(f"Ripple amplitude before averaging: {r0:.3f} eV")
print(f"delta/(1+delta): {delta/(1+delta):.5f}")
print(f"(delta/(1+delta))^2: {(delta/(1+delta))**2:.3e}")
print(f"Amplitude after one pass: {amp1:.4f} eV")
print(f"Amplitude after two passes: {1000*amp2:.3f} meV")
print(f"Largest deviation, one pass: {worst1:.4f} eV")
print(f"Largest deviation, two passes: {1000*worst2:.3f} meV")
print(f"Discrete mean, one pass: {amplitude(grid1):.4f} eV")
print(f"Discrete mean, two passes: {1000*amplitude(grid2):.3f} meV")
print("delta, relative amplitude after one pass, after two passes:")
for d, ratio1, ratio2 in table:
    print(f"  {d:+.2f}   {ratio1:.5f}   {ratio2:.3e}")
print(f"Fitted power of delta, one pass: {power1:.4f}")
print(f"Fitted power of delta, two passes: {power2:.4f}")
print(f"Shape misfit / amplitude, one pass: {shape1/amp1:.2e}")
print(f"Shape misfit / amplitude, two passes: {shape2/amp2:.2e}")
print(f"Harmonic n={n_high}: one-pass factor size {abs(high):.5f}")
print(f"Step at 0.75 L: leak after one pass {abs(leak1):.4f}")
print(f"Step at 0.75 L: leak after two passes {leak2:.4f}")
print(f"Clear crystal per side, one pass: {L/2:.4f} nm")
print(f"Clear crystal per side, two passes: {L:.4f} nm")
print(f"kT at {T:.0f} K: {1000*kT:.2f} meV")
print(f"Thermionic factor exp(amplitude/kT), one pass: {np.exp(amp1/kT):.0f}")
print(f"Thermionic factor exp(amplitude/kT), two passes: {np.exp(amp2/kT):.3f}")
print(f"Expansion coefficient (rough): {alpha:.0e} 1/K")
print(f"Window error from expansion: {delta_T:.4f}")
print(f"Expansion alone, one pass: {1000*amplitude(warm1(z)):.2f} meV")
print(f"Expansion alone, two passes: {1000*amplitude(warm2(z)):.4f} meV")
print(f"Alternating plane displacement: {u:.5f} nm")
print(f"One-pass factor for period 2a: {half_factor:.4f}")
print(f"Period-2a part after two passes: {1000*double_period:.2f} meV")
print(f"Whole ripple with displacement, two passes: {1000*amplitude(pair2):.2f} meV")
print(f"Screening length (rough) / depth: {screening:.2f} nm / {depth:.2f} nm")
print(f"Tail of 1 eV interface potential, two passes: {1000*tail2:.3f} meV")
print(f"Oxide plane spacing (rough): {b:.2f} nm")
print(f"Oxide ripple before averaging: {amplitude(oxide(zb)):.1f} eV")
print(f"Oxide ripple, metal window twice: {oxide_same:.4f} eV")
print(f"Oxide ripple, metal then oxide window: below {1e-10:.0e} eV")
print("all assertions hold")
```

Running it gives:

```
Plane spacing a (rough, TiN [001]): 0.21 nm
Ripple harmonics (illustrative): 10 eV and 2 eV
Grid points per spacing / in window: 50 / 51
Grid step: 0.0042 nm
Window error delta: 0.0200
Window length L: 0.2142 nm
Ripple amplitude before averaging: 10.000 eV
delta/(1+delta): 0.01961
(delta/(1+delta))^2: 3.845e-04
Amplitude after one pass: 0.1959 eV
Amplitude after two passes: 3.840 meV
Largest deviation, one pass: 0.2351 eV
Largest deviation, two passes: 4.605 meV
Discrete mean, one pass: 0.1961 eV
Discrete mean, two passes: 3.845 meV
delta, relative amplitude after one pass, after two passes:
  -0.02   0.02039   4.159e-04
  +0.01   0.00990   9.800e-05
  +0.02   0.01959   3.840e-04
  +0.05   0.04742   2.249e-03
  +0.10   0.08942   7.996e-03
Fitted power of delta, one pass: 0.9986
Fitted power of delta, two passes: 1.9971
Shape misfit / amplitude, one pass: 1.18e-03
Shape misfit / amplitude, two passes: 2.37e-03
Harmonic n=25: one-pass factor size 0.01248
Step at 0.75 L: leak after one pass 0.0000
Step at 0.75 L: leak after two passes 0.0314
Clear crystal per side, one pass: 0.1071 nm
Clear crystal per side, two passes: 0.2142 nm
kT at 300 K: 25.85 meV
Thermionic factor exp(amplitude/kT), one pass: 1958
Thermionic factor exp(amplitude/kT), two passes: 1.160
Expansion coefficient (rough): 1e-05 1/K
Window error from expansion: 0.0030
Expansion alone, one pass: 29.91 meV
Expansion alone, two passes: 0.0895 meV
Alternating plane displacement: 0.00021 nm
One-pass factor for period 2a: 0.6238
Period-2a part after two passes: 12.23 meV
Whole ripple with displacement, two passes: 11.62 meV
Screening length (rough) / depth: 0.05 nm / 0.50 nm
Tail of 1 eV interface potential, two passes: 0.175 meV
Oxide plane spacing (rough): 0.25 nm
Oxide ripple before averaging: 10.0 eV
Oxide ripple, metal window twice: 0.2610 eV
Oxide ripple, metal then oxide window: below 1e-10 eV
all assertions hold
```
